# Parallel and series subthreshold conduction under a two-work-function metal gate

**Question**

I am working on an exercise about metal-gate variability. The gate of a transistor consists of two equal regions whose work functions differ by 0.2 eV. Using local subthreshold conductances at 300 K with unit ideality, I have to show that the channel conducts about 570 times more when the regions lie in parallel than when they lie in series.

I wrote \(G_A\) and \(G_B\) for the two regions, with \(G_A/G_B=e^{0.2\,\text{eV}/kT}\approx 2290\). Then I used \(G_A+G_B\) for parallel and \(G_AG_B/(G_A+G_B)\) for series. The ratio comes out near 2292, four times too large. Where does the factor of four go? And why may I use Ohm's law at all, when the electron density jumps by three orders of magnitude in the middle of the channel?

**Answer**

Your exponential is right. The factor of four is geometric: the same gate area has a different shape in the two layouts, so the resistances of the regions change when you rearrange them.

**What is held fixed**

Let the channel have width \(W\) across the current and length \(L\) along it, the same in both layouts. Region A has the lower work function, and \(D=\Phi_B-\Phi_A=0.2\) eV.

- Parallel: each region is \(W/2\) wide and \(L\) long, so each one connects source to drain.
- Series: each region is \(W\) wide and \(L/2\) long, so the current crosses both.

I take an n-type channel in a thin undoped film between two identical gates, with equal mobility \(\mu\) everywhere, a small drain voltage, and a potential in each region set by the metal directly above and below it. That last assumption is what "local" means here, and it needs a second look at the end.

**From work function to conductance**

Let \(\psi\) be the film potential, measured so that the electron density equals the intrinsic density \(n_i\) at \(\psi=0\). The voltage across each gate insulator is half the film's charge per area divided by the capacitance per area of that insulator. In subthreshold an undoped film holds almost no charge, so almost no voltage is lost there, and

\[
\psi=V_G-\frac{\Phi-\Phi_{\rm mid}}{q}.
\]

Here \(q>0\) is the elementary charge and \(\Phi_{\rm mid}\) is the work function that gives \(\psi=0\) at \(V_G=0\). The potential follows the gate voltage one to one, which is unit ideality. The minus sign says that a lower work function raises \(\psi\) and attracts more electrons.

For a film of thickness \(t\), Boltzmann statistics give the number of electrons per area,

\[
N=n_i t\,e^{q\psi/kT}.
\]

Now to Ohm's law. With a drain voltage applied, \(N=n_it\,e^{q(\psi-\varphi)/kT}\), where \(\varphi\) is the electron quasi-Fermi potential. It runs from 0 at the source to \(V\) at the drain. The current per width is drift plus diffusion, with diffusion coefficient \(\mu kT/q\):

\[
J=-q\mu N\frac{d\psi}{dx}+\mu kT\frac{dN}{dx}.
\]

Differentiating \(N\) gives

\[
\frac{dN}{dx}=\frac{qN}{kT}\left(\frac{d\psi}{dx}-\frac{d\varphi}{dx}\right).
\]

On insertion, the two terms in \(d\psi/dx\) cancel:

\[
J=-q\mu N\frac{d\varphi}{dx}.
\]

So the built-in potential step drives no net current by itself. For small \(V\) we may use the equilibrium \(N\), and each region obeys Ohm's law in \(\varphi\) with sheet conductance \(g=q\mu N\). Since \(V_G\), \(\mu\), \(n_i\) and \(t\) are common to both regions,

\[
r\equiv\frac{g_A}{g_B}=e^{(\Phi_B-\Phi_A)/kT}=e^{D/kT}.
\]

**The two layouts**

A strip of width \(w\) and length \(\ell\) has conductance \(gw/\ell\). In parallel both strips have the same voltage and their currents add:

\[
G_{\rm par}=g_A\frac{W/2}{L}+g_B\frac{W/2}{L}
=\frac{W}{L}\,\frac{g_A+g_B}{2}.
\]

In series both strips carry the same current and their voltages add, so we add resistances:

\[
\frac1{G_{\rm ser}}=\frac{L/2}{Wg_A}+\frac{L/2}{Wg_B}
=\frac{L}{2W}\,\frac{g_A+g_B}{g_Ag_B}.
\]

Inverting,

\[
G_{\rm ser}=\frac WL\,\frac{2g_Ag_B}{g_A+g_B}.
\]

On division \(W/L\) cancels:

\[
\frac{G_{\rm par}}{G_{\rm ser}}
=\frac{(g_A+g_B)^2}{4g_Ag_B}
=\frac14\left(\frac{g_A}{g_B}+2+\frac{g_B}{g_A}\right)
=\frac14\left(r+2+\frac1r\right).
\]

With \(r=e^{2u}\) and \(u=D/2kT\), the bracket is \((e^u+e^{-u})^2\), hence

\[
\boxed{\frac{G_{\rm par}}{G_{\rm ser}}=\cosh^2\!\left(\frac{D}{2kT}\right)}
\]

At 300 K, \(kT=0.025852\) eV, so \(D/kT=7.7363\) and \(r=2290.1\). Then

\[
\frac{G_{\rm par}}{G_{\rm ser}}\approx\frac{2290.1}{4}+\frac12\approx573,
\]

which is the "about 570" of the exercise.

**Where your factor of four went**

For large \(r\), the parallel device is essentially region A at half the full width, so \(G_{\rm par}\approx\tfrac12g_AW/L\). The series device is limited by region B, but that region is only half the full length, so \(G_{\rm ser}\approx2g_BW/L\). One factor of two lowers the numerator and the other raises the denominator, leaving \(r/4\).

Your calculation took two resistors of fixed shape and reconnected them. That gives

\[
(G_A+G_B)\left(\frac1{G_A}+\frac1{G_B}\right)=r+2+\frac1r\approx2292,
\]

a correct answer to a different question.

**Limits, and unequal regions**

At \(D=0\) the ratio is 1, as it must be for a uniform gate. For \(D\ll kT\) it is \(1+(D/2kT)^2\) to leading order. There is no linear term because exchanging the names A and B changes the sign of \(D\) but not the device.

If A covers a fraction \(f\) of the gate in both layouts, the same sums give

\[
\frac{G_{\rm par}}{G_{\rm ser}}
=\bigl[fg_A+(1-f)g_B\bigr]\left[\frac f{g_A}+\frac{1-f}{g_B}\right].
\]

Multiplying out gives \(f^2+(1-f)^2+f(1-f)(r+1/r)\). Since \(f^2+(1-f)^2=1-2f(1-f)\), and \(r+1/r-2=4\sinh^2u\),

\[
\frac{G_{\rm par}}{G_{\rm ser}}=1+4f(1-f)\sinh^2\!\left(\frac D{2kT}\right).
\]

Equal regions, \(f=1/2\), give the largest ratio for a given \(D\) and temperature. A 40:60 division lowers it only to about 550.

**A worked device**

Take a titanium nitride gate with two grain orientations and rough work functions of 4.4 and 4.6 eV. Let the silicon film be 6 nm thick, with 1 nm of equivalent oxide on each side, and let \(W=L=40\) nm. I use rough values \(\Phi_{\rm mid}=4.6\) eV, \(n_i=10^{10}\) cm\(^{-3}\) and \(\mu=200\) cm\(^2\)/Vs, and set \(V_G=0.10\) V.

The potentials are \(\psi_A=0.10+0.20=0.30\) V and \(\psi_B=0.10\) V. With \(n_it=6\times10^3\) cm\(^{-2}\),

\[
N_A=6\times10^3\,e^{0.30/0.025852}=6.58\times10^8\ \text{cm}^{-2},
\]
\[
N_B=6\times10^3\,e^{0.10/0.025852}=2.87\times10^5\ \text{cm}^{-2}.
\]

Multiplying by \(q\mu\) gives \(g_A=2.107\times10^{-8}\) S and \(g_B=9.20\times10^{-12}\) S. Since \(W/L=1\),

\[
G_{\rm par}\approx\frac{g_A}{2}=10.5\ \text{nS},\qquad
G_{\rm ser}\approx2g_B=0.0184\ \text{nS}.
\]

These conductances use the bulk density of states. Quantum confinement in a 6 nm film would lower both by a factor of two to three (about 3 for hard walls, about 2.3 for a finite oxide barrier), which cancels in the ratio as long as both regions stay in subthreshold.

As a test, I solved the Poisson equation across the film with the electron charge included, separately for each work function. I then put the resulting sheet conductances into a two-dimensional resistor network for each layout. The ratio was 572.6, against 573.0 from the formula. The small deficit comes from the electron charge in region A. To first order it lowers \(\psi_A\) by an amount proportional to \(N_A\), which reduces \(N_A\) and raises the ideality above 1 by the same fraction. The computed ideality is 1.0008, and the ratio is indeed low by 0.08%.

**How far this holds in a real gate**

The weakest assumption is locality. The potential cannot jump at a grain boundary. In this film, Laplace's equation gives a smooth transition with a decay length of 3.5 nm on each side. Near the boundary A conducts less and B conducts more, which narrows the good path in the parallel layout and shortens the bottleneck in the series layout. Both effects reduce the ratio:

- 20 nm regions, as in this device: about 255
- 100 nm regions: about 499
- 1000 nm regions: about 565

These values keep the diffusive model, treat the oxide as a local capacitor and ignore the influence of source and drain on the potential. For a physical 1 nm layer of SiO\(_2\), including the lateral field inside the oxide lowers the first value to about 249 and hardly changes the others. A high-permittivity stack of the same equivalent thickness is physically thicker and smooths more: 0.6 nm of SiO\(_2\) under about 2 nm of relative permittivity 20 gives about 230 and 492 for the first two values. Source and drain have a larger effect here. In a thin-film model with the contacts held at 0.45 to 0.55 V, the ratio for the 40 nm device falls to about 125, because the drain thins and lowers the barrier in region B. So 573 is the large-region limit and not a prediction for this 40 nm device. Titanium nitride grains are roughly of order 10 nm across, and for regions that small the reduction is stronger still. A real gate may also have many grains in an irregular pattern, which is neither of the two layouts.

Other changes, each made alone in the local model, also matter:

- **Temperature.** At 358 K the ratio is 164, because \(kT\) stands in the exponent.
- **Ideality.** A value of 1.1 replaces \(kT\) by \(1.1\,kT\) and gives 284.
- **Work function.** A difference of 0.21 eV gives 843, so overstating the difference by 0.01 eV already raises the answer by almost half.
- **Gate voltage.** At \(V_G=0.30\) V the ratio is about 258 with the bulk density of states, and about 380 if confinement lowers the density threefold. The electrons in A now screen the gate, so A has left the subthreshold regime and the cancellation of \(V_G\) fails.
- **Mean free path.** For a rough transport mass of 0.19 electron masses it is about \(\lambda=8.4\) nm, not small beside 20 nm. A simple estimate adds \(\lambda\) to the length of the limiting region, \(L\) in parallel and \(L/2\) in series. This multiplies the ratio by \((L+2\lambda)/(L+\lambda)\approx1.17\).

For an abrupt 20 nm barrier in region B, a WKB estimate with the same mass puts tunnelling near 1% of the thermal flow. The smoothed barrier is thinner near its top, and the same kind of estimate then gives between about 3% and 14%, depending on how the far end of region B is terminated. WKB leaves out the quantum reflection of electrons that pass above the barrier, which acts the other way, so these figures are not net corrections to the current. For the abrupt barrier, reflection roughly halves the ballistic flow, while for a barrier smoothed on both sides the net change is only a few percent. Finally, region A of the parallel device holds only about 0.005 electrons on average in the local model with the bulk density of states, and about 0.001 once smoothing and confinement are included. These conductances therefore describe a current averaged over many electron passages. The numerical output below lists the main values used here.

## Computed values

```
Temperature: 300 K; kT: 0.025852 eV
Work functions A, B: 4.4, 4.6 eV (rough)
Midgap work function: 4.6 eV (rough)
Work-function difference D: 0.200 eV; D/kT: 7.7363
Gate voltage: 0.10 V
Film, oxide thickness: 6.0, 1.0 nm
Channel width, length: 40, 40 nm
Intrinsic density: 1.0e+10 cm^-3 (rough)
Mobility: 200 cm2/Vs (rough)
Sheet density A: 6.576e+08 cm^-2
Sheet density B: 2.871e+05 cm^-2
Sheet conductance A: 2.107e-08 S
Sheet conductance B: 9.201e-12 S
Local conductance contrast r: 2290.1
Parallel conductance: 1.054e-08 S = 10.54 nS
Series conductance: 1.839e-11 S = 0.01839 nS
Parallel/series ratio, formula: 573.02
Parallel/series ratio, Poisson + network: 572.57
r/4: 572.52
Ideality from Poisson, region A: 1.00079
Ratio if fixed resistors are reconnected: 2292.1
Lateral decay length, grid: 3.489 nm
Lateral decay length, lowest mode: 3.487 nm
Smoothed ratio, 20 nm regions: 254.5
Smoothed ratio, 100 nm regions: 499.1
Smoothed ratio, 1000 nm regions: 565.4
Ratio at gate voltage 0.30 V: 258.3
Ratio at 358 K: 164.0
Ratio with ideality 1.1: 283.9
Ratio with D = 0.21 eV: 843.4
Mean free path estimate: 8.38 nm
Factor on ratio from finite free path: 1.173
Tunnelling relative to thermal flow in B: 9.99e-03
Density A / density of states: 3.91e-05 (rough)
Mean electron number in A: 5.26e-03
```
